# Decay length of remote-phonon coupling for a silicon electron at rest

## Question

In a silicon transistor with a high-permittivity gate film, a thin oxide interlayer separates the channel from the polar vibrations of the film. An electron at the minimum of a channel subband, with in-plane mass $m=0.19\,m_0$, absorbs one such remote phonon of energy $E=12.4$ meV and stays in the subband. How fast does the squared coupling fall as the interlayer is made thicker, how does the decay length scale with mass and phonon energy, and how far can the estimate be trusted in a real gate stack?

## Answer

### The wavevector is fixed by the starting state

Take the film at $z<0$, the interlayer at $0<z<t$ and silicon at $z>t$. The layers are uniform in the plane, so a phonon carries an in-plane wavevector $\mathbf q$, and absorption takes the electron from $\mathbf k$ to $\mathbf k'=\mathbf k+\mathbf q$. For an electron at the subband minimum $\mathbf k=0$, hence $\mathbf k'=\mathbf q$. The band is taken as parabolic and isotropic in the plane, and the levels as sharp. Energy conservation then reads

$$\frac{\hbar^2q^2}{2m}=E\quad\Rightarrow\quad q_0=\frac{\sqrt{2mE}}{\hbar}.$$

All final states lie on one circle, so a single magnitude of $q$ matters. With $\hbar^2/(2m)=0.2005$ eV nm$^2$,

$$q_0=\sqrt{\frac{0.0124}{0.2005}}\ \text{nm}^{-1}=0.249\ \text{nm}^{-1}.$$

Emission is impossible from this state, because no lower energy is available in the subband. Absorption is weighted by the thermal phonon number $N=1/(e^{E/k_BT}-1)$, which is about 1.6 at 300 K. Temperature changes the rate through $N$ but leaves $q_0$ alone.

### The potential decays with that wavevector

The phonon's potential has the form $\phi(z)e^{i\mathbf q\cdot\mathbf r}$. Inside a uniform layer without free charge, Laplace's equation gives

$$\phi''(z)-q^2\phi(z)=0,$$

with solutions $e^{\pm qz}$. Laplace's equation suffices because retardation is negligible: $\omega/(cq_0)=2.5\times10^{-4}$, where $\omega=E/\hbar$.

If reflections at the silicon surface are ignored, the solution that decays away from the film remains, and the potential reaching the channel is proportional to $e^{-q_0t}$. The scattering rate contains the square of the matrix element, so

$$|M|^2\propto e^{-2q_0t}=e^{-t/L_0},\qquad L_0=\frac{1}{2q_0}=\frac{\hbar}{2\sqrt{2mE}}.$$

The numbers are $1/q_0=4.02$ nm for the potential and **$L_0=2.01$ nm for the squared coupling**. One nanometre of interlayer multiplies the squared coupling by $e^{-0.497}=0.61$. On this bare exponential a tenfold reduction would take $L_0\ln10\approx4.6$ nm; with the reflections of the example treated below, about 3.7 nm is enough.

The bare length $L_0$ scales as $(mE)^{-1/2}$. A phonon of four times the energy gives half the bare length. A stiffer phonon therefore has a shorter reach for this starting state, because the electron must take up more momentum to absorb it.

### The rate inherits the same decay

Write the squared matrix element for absorption as $NW_q/A$, where $A$ is the area of the layer. Fermi's golden rule at $\mathbf k=0$ gives

$$\Gamma=\frac{2\pi}{\hbar}\sum_{\mathbf q}\frac{NW_q}{A}\,\delta\!\left(\frac{\hbar^2q^2}{2m}-E\right).$$

The sum becomes $A\int d^2q/(2\pi)^2=(A/2\pi)\int q\,dq$. With $u=\hbar^2q^2/(2m)$ we have $q\,dq=(m/\hbar^2)\,du$, and the delta function sets $q=q_0$:

$$\Gamma=\frac{2\pi}{\hbar}\,\frac{1}{2\pi}\,\frac{m}{\hbar^2}\,NW_{q_0}=\frac{m}{\hbar^3}\,NW_{q_0}.$$

At fixed phonon energy, the thickness dependence of the rate is that of $W_{q_0}$.

### Reflections shorten the length in a thin interlayer

The bare exponential leaves out the dielectric mismatch between the layers. To include it, place a sheet charge $\sigma e^{i\mathbf q\cdot\mathbf r}$ at the silicon surface $z=t$ and find the potential there. Let $\varepsilon_h$, $\varepsilon_{ox}$ and $\varepsilon_s$ be the relative permittivities of film, interlayer and silicon.

In a thick film $\phi\propto e^{qz}$. In the interlayer write $\phi=C(e^{qz}-g\,e^{-qz})$. Continuity of $\phi$ makes the film amplitude $C(1-g)$, and continuity of $\varepsilon\phi'$ at $z=0$ requires

$$\varepsilon_h(1-g)=\varepsilon_{ox}(1+g)\quad\Rightarrow\quad g=\frac{\varepsilon_h-\varepsilon_{ox}}{\varepsilon_h+\varepsilon_{ox}}.$$

Seen from silicon, the layers below act as one medium of permittivity $\varepsilon_b=\varepsilon_{ox}\phi'(t)/[q\phi(t)]$. With $x=e^{-2qt}$,

$$\varepsilon_b=\varepsilon_{ox}\frac{1+gx}{1-gx}.$$

Above the sheet $\phi=\phi(t)e^{-q(z-t)}$. Gauss's law at the sheet gives $q(\varepsilon_s+\varepsilon_b)\phi(t)=\sigma/\varepsilon_0$, so $\phi(t)=\sigma G/\varepsilon_0$ with

$$G=\frac{1}{q(\varepsilon_s+\varepsilon_b)}=\frac{1-gx}{q(\varepsilon_s+\varepsilon_{ox})(1-sgx)},\qquad s=\frac{\varepsilon_s-\varepsilon_{ox}}{\varepsilon_s+\varepsilon_{ox}}.$$

The coupling strength follows from how much the lattice relaxes around a charge. For one oscillator of quantum $E$, the Hamiltonian $E\,a^\dagger a+\lambda(a+a^\dagger)$ can be completed to a square:

$$E\left(a^\dagger+\frac{\lambda}{E}\right)\left(a+\frac{\lambda}{E}\right)-\frac{\lambda^2}{E}.$$

The relaxation energy is $\lambda^2/E$, so the squared coupling $\lambda^2$ equals the quantum times the relaxation energy. For an electron at the silicon surface, the electrostatic energy belonging to each $\mathbf q$ is $e^2G/(2\varepsilon_0A)$. When the soft mode is allowed to respond, the film permittivity goes from $\varepsilon_i$, its value above the mode, to $\varepsilon_0^{h}$, its value below the mode. Calling the two responses $G_i$ and $G_0$,

$$W_q=\frac{E\,e^2}{2\varepsilon_0}\,(G_i-G_0).$$

To subtract the responses, bring them to a common denominator. The numerator is

$$(1-g_ix)(1-sg_0x)-(1-g_0x)(1-sg_ix)=(1-s)(g_0-g_i)x,$$

since the terms in $x^2$ cancel. Therefore

$$G_i-G_0=\frac{(1-s)(g_0-g_i)\,x}{q(\varepsilon_s+\varepsilon_{ox})(1-sg_ix)(1-sg_0x)}.$$

The factor $x$ is the bare exponential; the two brackets hold the repeated reflections. Define the local decay length by $1/L=-d\ln W_q/dt$ at fixed $q$ and fixed quantum. Since $dx/dt=-2qx$,

$$\frac1L=2q\left[1+\frac{sg_ix}{1-sg_ix}+\frac{sg_0x}{1-sg_0x}\right].$$

If interlayer and silicon have equal permittivity, $s=0$ and $L=L_0$ at any thickness. If $x\to0$, $L\to L_0$ as well. When silicon and film both have a higher permittivity than the interlayer, $s$ and both $g$ are positive and $L<L_0$.

For an example take $\varepsilon_s=11.7$, $\varepsilon_{ox}=3.9$, $\varepsilon_0^{h}=22$, $\varepsilon_i=6.6$ and $t=1$ nm, rough values for an SiO$_2$-like interlayer under an HfO$_2$-like film. Then $s=0.50$, $g_0=0.70$, $g_i=0.26$ and $x=0.61$. The two corrections in the bracket are 0.085 and 0.270, so

$$L=\frac{2.01\ \text{nm}}{1.355}\approx1.48\ \text{nm}.$$

At $t=8$ nm the formula gives 1.99 nm, close to the bare value. Between zero and 1 nm the squared coupling falls to 0.475 of its initial value, against 0.608 for the bare exponential. A finite-difference solution of Poisson's equation for the same layers was tested against the local length at 1 nm and at 8 nm, and agreed within 0.2 percent of the formula.

A metal gate changes the film's response. If an ideal metal holds $\phi=0$ at $z=-d$, the film potential is proportional to $\sinh q(z+d)$, and $\phi'/(q\phi)$ at $z=0$ is $\coth qd$ instead of 1. Replacing $\varepsilon_h$ by $\varepsilon_h\coth qd$ in every formula above accounts for this. For $d=3$ nm the local length at $t=1$ nm becomes 1.36 nm, and the squared coupling is 0.86 of its value without the gate, at the same $q$ and quantum.

### Which energy is 12.4 meV?

So far $E$ has been the energy actually absorbed. If 12.4 meV is instead the transverse optical energy $\hbar\omega_T$ of the film, the interface mode lies higher. A free mode exists where $G$ diverges, at $1-sgx=0$. Substituting $g=1/(sx)$ into $\varepsilon_h=\varepsilon_{ox}(1+g)/(1-g)$ gives

$$\varepsilon_h(\omega)=-\varepsilon_f,\qquad \varepsilon_f=\varepsilon_{ox}\frac{1+sx}{1-sx}.$$

For a film with one undamped oscillator,

$$\varepsilon_h(\omega)=\varepsilon_i+(\varepsilon_0^{h}-\varepsilon_i)\frac{\omega_T^2}{\omega_T^2-\omega^2}.$$

Setting this equal to $-\varepsilon_f$ and multiplying by $\omega_T^2-\omega^2$ gives $(\varepsilon_i+\varepsilon_f)(\omega^2-\omega_T^2)=(\varepsilon_0^{h}-\varepsilon_i)\omega_T^2$, or

$$\omega^2=\omega_T^2\,\frac{\varepsilon_0^{h}+\varepsilon_f}{\varepsilon_i+\varepsilon_f}.$$

Because $\varepsilon_f$ depends on $q$, this must be solved together with $\hbar^2q^2/(2m)=\hbar\omega$. At $t=1$ nm the solution is $\hbar\omega=18.2$ meV and $q=0.301$ nm$^{-1}$. The bare length drops to 1.66 nm, in line with $E^{-1/2}$, and reflections reduce it to 1.27 nm.

These are local lengths at fixed $q$. If the thickness of a real interlayer is varied, $\varepsilon_f$ falls with $t$, the mode stiffens and the required $q$ rises. That drift is not part of $L$. In the example the self-consistent mode energy rises from about 16.9 meV at vanishing thickness to 18.2 meV at 1 nm and 18.8 meV at 2 nm. Following the mode energy, $q$ and the phonon number $N$ as $t$ changes, the absorption rate at 300 K has a local length of about 1.18 nm at $t=1$ nm instead of 1.27 nm; the shortening comes from the fall of $N$ as the mode stiffens.

### Electrons that start with kinetic energy

For $k>0$, energy conservation gives $k'^2=k^2+q_0^2$. If $\theta$ is the angle between $\mathbf k$ and $\mathbf k'$,

$$q^2=k^2+k'^2-2kk'\cos\theta.$$

The extremes are $q_{\min}=k'-k$ and $q_{\max}=k'+k$, whose product is $k'^2-k^2=q_0^2$. Motion therefore spreads $q$ to both sides of $q_0$. An electron with kinetic energy $k_BT=25.9$ meV at 300 K can absorb with $q$ from 0.078 to 0.796 nm$^{-1}$.

With the bare coupling $W_q\propto e^{-2qt}/q$, average over angle and over a Boltzmann distribution of starting energies; the two-dimensional density of states is constant, so it adds no weight. Differentiating the averaged rate with respect to $t$ gives

$$L_T=\frac{\langle e^{-2qt}/q\rangle}{2\langle e^{-2qt}\rangle}.$$

This is 2.09 nm at $t=1$ nm, only 4 percent above $L_0$: the contributions of small and large $q$ nearly offset each other here. They do not do so at every thickness. The formula says $1/L_T=2\bar q$, where $\bar q$ is the mean of $q$ weighted by $e^{-2qt}/q$. Differentiating that weighted mean gives $d\bar q/dt=-2(\overline{q^2}-\bar q^2)$, which is negative. A thicker interlayer filters out large $q$, and $L_T$ grows: it is 1.84 nm at $t=0.5$ nm, below $L_0$, and 2.54 nm at $t=2$ nm. The thermal rate is thus not a single exponential. With the reflections of the example above kept, the thermal length at $t=1$ nm is 1.68 nm, 13 percent above the 1.48 nm found at the subband minimum. Both thermal values hold for a dilute channel; at $10^{13}$ cm$^{-2}$ in one subband, Fermi statistics and the blocking of occupied final states raise the value with reflections to about 1.9 nm. Nor is $L_T$ a decay length for mobility, which would also weight each collision by the momentum it removes.

### Collisions blur the energy condition

A channel mobility of 200 cm$^2$/Vs, a rough value for a strongly inverted channel, corresponds to a scattering time

$$\tau=\frac{m\mu}{e}=21.6\ \text{fs},\qquad \frac{\hbar}{\tau}=30.5\ \text{meV}.$$

If $\tau$ is taken as the lifetime of the state, the broadening is about two and a half times the phonon energy. Adding half the width to $E$ gives $q=0.371$ nm$^{-1}$ and a bare length of 1.35 nm. Subtracting half the width leaves a negative energy, so small $q$ is not excluded either. In such a channel 2 nm is a scale for the reach of the phonon, not a sharply defined length.

### Occupation and screening change the strength

With two valleys and two spin states, the density of states is $D=4m/(2\pi\hbar^2)$. If all channel electrons are assigned to this one subband, integrating the Fermi function over it gives the sheet density

$$n=Dk_BT\ln(1+e^{\mu_F/k_BT}),$$

where $\mu_F$ is the Fermi level above the subband minimum. At 300 K and $n=10^{12}$ cm$^{-2}$, $\mu_F=-33$ meV and the final state at 12.4 meV is occupied with probability 0.15. At $10^{13}$ cm$^{-2}$, $\mu_F=61$ meV and the occupation is 0.87. Pauli blocking then leaves 13 percent of the rate, and an electron at the minimum no longer represents those that carry current near the Fermi level. In a real channel at 300 K, some electrons occupy higher subbands and the other valleys, which lowers $\mu_F$ and both occupations at the same total density.

The other electrons also screen the phonon. A slowly varying potential energy $U$ changes their density by $-(dn/d\mu_F)U$, and this density creates the potential energy $-(e^2G_0/\varepsilon_0)(dn/d\mu_F)U$. Adding it to the external $U_{ext}$ and solving for $U$,

$$\frac{U^2}{U_{ext}^2}=\left[1+\frac{e^2G_0}{\varepsilon_0}\frac{dn}{d\mu_F}\right]^{-2}.$$

At $q_0$ and $t=1$ nm the factor is 0.21 for $10^{12}$ cm$^{-2}$ and 0.028 for $10^{13}$ cm$^{-2}$. These sizes assume that the electrons lie in a thin sheet at the silicon surface, that they and the film both respond statically, and that the electrons respond at $q_0$ as they would to a potential of very long wavelength. If the soft mode is instead held fixed while the electrons screen it, $G_i$ replaces $G_0$ and the factors become 0.16 and 0.019. The shift of the mode's frequency by the electrons is left out in both cases. Since $G_0$ depends on $t$, screening also shortens the decay length. Multiplying $W_q$ by the static factor with $G_0$ changes the local length at $q_0$ and $t=1$ nm from 1.48 nm to about 1.1 nm at $10^{12}$ cm$^{-2}$ and 0.9 nm at $10^{13}$ cm$^{-2}$. With $G_i$, which varies less with $t$, the shortening is much weaker, to about 1.4 and 1.3 nm, so its size depends on how the film is treated. If the electrons are instead spread over a mean depth of 1.2 nm, with the density profile given in the next section, screening is weaker: the static factors for the $G_0$ case become 0.26 and 0.040, and the lengths about 1.2 and 1.1 nm. The other lengths in this text are unscreened.

### Band structure and depth of the channel

The mass 0.19 $m_0$ applies to the two valleys of a (100) channel whose in-plane mass is isotropic. In the other four valleys one in-plane direction is heavy, about 0.92 $m_0$. Along it $q=0.547$ nm$^{-1}$ and the bare length is 0.91 nm; along the light direction it is still 2 nm. The total rate from the minimum of such a valley combines all directions, and for the bare coupling $e^{-2qt}/q$ its local length at $t=1$ nm is about 1.4 nm. Nonparabolicity enters as $E(1+\alpha E)=\hbar^2q^2/(2m)$ and, for $\alpha=0.5$ eV$^{-1}$, raises $q_0$ by 0.3 percent.

The electron is also spread over some depth below the silicon surface. For a density $b^3\zeta^2e^{-b\zeta}/2$, with $\zeta=z-t$, the mean depth is $3/b$, and averaging the potential gives

$$\int_0^\infty\frac{b^3\zeta^2}{2}\,e^{-(b+q)\zeta}\,d\zeta=\left(\frac{b}{b+q}\right)^3.$$

A mean depth of 1.2 nm multiplies the squared coupling by 0.57. At fixed $q$ and fixed wavefunction this factor does not depend on $t$, so the decay length is unchanged. Leakage of the wavefunction into the interlayer is a small correction: for a 3.1 eV barrier and an oxide mass of 0.5 $m_0$, the density decays over $\hbar/(2\sqrt{2m_{ox}V})=0.08$ nm.

### Reading the estimate for a real gate stack

Consider an HfO$_2$-based gate with an SiO$_2$-like interlayer of roughly 0.5 to 1 nm, a film a few nanometres thick and a metal gate. The example lies in that regime. An energy near 12 meV is typical of the film's soft transverse mode rather than of the interface mode, so the stiffening computed above is relevant: together with reflections it moves the local length at $t=1$ nm from 2.0 to about 1.3 nm for a thick film without a gate. An ideal metal gate behind 3 nm of film stiffens the mode further and brings the length to about 1.2 nm. The film's higher polar mode, omitted here, would have a shorter reach from the subband minimum because its larger quantum requires a larger $q$. Reflections differ between the modes, so the ratio of their local lengths does not follow $E^{-1/2}$ exactly. The interlayer is treated here as a medium of constant permittivity; a real SiO$_2$-like layer has polar modes of its own, at higher energy, which lie directly against the channel and are not moved away by thickening it. All these lengths are unscreened; static screening would shorten them, and collision broadening blurs them.

For the stated starting state and a fixed 12.4 meV quantum, a 1 nm interlayer roughly halves the unscreened squared coupling once reflections are counted. It does not remove it. The same nanometre adds 1 nm of SiO$_2$-equivalent thickness to the gate insulator and so lowers the gate capacitance, which limits how far this remedy can be taken.

## Table of computed values

```
in-plane mass: 0.19 m0
absorbed phonon energy: 12.4 meV
temperature: 300 K
interlayer thickness t: 1.0 nm
permittivity silicon: 11.7
permittivity interlayer: 3.9
film permittivity below mode: 22.0
film permittivity above mode: 6.6
hbar^2/(2m): 0.2005 eV nm^2
phonon wavevector q0: 0.2487 1/nm
potential decay length 1/q0: 4.021 nm
squared-coupling decay length L0: 2.011 nm
bare factor exp(-2 q0 t): 0.608
Bose number N: 1.625
stack factor, t against zero: 0.475
local length with images at t: 1.484 nm
local length with images at 8 nm: 1.993 nm
film thickness before metal gate: 3.0 nm
local length with metal gate: 1.357 nm
gate/no-gate strength at fixed quantum: 0.863
interface mode if 12.4 is transverse: 18.16 meV
wavevector for that mode: 0.3010 1/nm
bare length for that mode: 1.661 nm
image-corrected length for that mode: 1.266 nm
thermal energy kT: 25.85 meV
smallest q, start at kT: 0.078 1/nm
largest q, start at kT: 0.796 1/nm
thermal local length, no images: 2.086 nm
heavy in-plane mass, other valleys: 0.92 m0
q along heavy direction: 0.547 1/nm
length along heavy direction: 0.914 nm
nonparabolicity: 0.5 1/eV
nonparabolic rise of q: 0.31 percent
mobility: 200 cm2/Vs
scattering time: 21.6 fs
collision broadening hbar/tau: 30.5 meV
q at upper half-width: 0.371 1/nm
length at upper half-width: 1.347 nm
n=1e+12 cm^-2, Fermi level above minimum: -33.3 meV
n=1e+12 cm^-2, final-state occupation: 0.146
n=1e+12 cm^-2, static screening of square: 0.2125
n=1e+13 cm^-2, Fermi level above minimum: 60.6 meV
n=1e+13 cm^-2, final-state occupation: 0.866
n=1e+13 cm^-2, static screening of square: 0.0284
mean electron depth: 1.2 nm
squared form factor: 0.566
oxide barrier: 3.1 eV
oxide tunnelling mass: 0.5 m0
density penetration length: 0.078 nm
retardation ratio omega/(c q0): 2.5e-04
```
